# Why defect levels hold still while band edges move between functionals: test program

```python
# Result under test: replacing a fraction a of PBE exchange by exact exchange
# moves the SiO2 band edges strongly, but the vertical (0/-) level of a
# localised interstitial H only weakly, on the average-potential scale.
# E = total energy without the constant ion-ion term; eps = eigenvalue;
# D = exact exchange energy minus PBE exchange energy; f = filling.
# Orbitals are expanded in an orthonormalised Gaussian basis, atomic units.
import numpy as np
from scipy import constants as const
from scipy.fft import rfftn, irfftn
from scipy.linalg import eigh
from pyscf.pbc import gto
from pyscf.pbc.dft import numint
from pyscf.pbc.gto.pseudo import pp_int
from pyscf.dft import libxc

HA = const.physical_constants['Hartree energy in eV'][0]
BOHR = const.physical_constants['Bohr radius'][0] * 1e10
ALPHA = 0.25
A_CUBIC = 7.40
lattice = A_CUBIC / BOHR / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
volume = abs(np.linalg.det(lattice))
recip = 2 * np.pi * np.linalg.inv(lattice).T
symbols = ['Si', 'Si', 'O', 'O', 'O', 'O', 'H']
frac = np.array([[0, 0, 0], [2, 2, 2], [1, 1, 1], [5, 1, 1],
                 [1, 5, 1], [1, 1, 5], [4, 4, 4]]) / 8
cell = gto.Cell()
cell.atom = [(s, tuple(x @ lattice)) for s, x in zip(symbols, frac)]
cell.a, cell.unit = lattice, 'Bohr'
cell.basis, cell.pseudo = 'gth-dzvp', 'gth-pbe'
cell.spin, cell.precision, cell.verbose = 1, 1e-7, 0
cell.mesh = [32] * 3
cell.build()

overlap = np.asarray(cell.pbc_intor('int1e_ovlp', hermi=1)).real
kinetic = np.asarray(cell.pbc_intor('int1e_kin', hermi=1)).real
nonlocal_pp = np.asarray(pp_int.get_pp_nl(cell)).real.reshape(overlap.shape)
s_val, s_vec = eigh(overlap)
keep = s_val > 1e-5
X = s_vec[:, keep] / np.sqrt(s_val[keep])
core = X.T @ (kinetic + nonlocal_pp) @ X
r_cut = (3 * volume / (4 * np.pi)) ** (1 / 3)


class Grid:
    """Uniform mesh with basis values, ionic potentials and kernels."""
    def __init__(self, n):
        self.n, self.w = n, volume / n**3
        m = np.fft.fftfreq(n, 1 / n)
        M = np.stack(np.meshgrid(m, m, np.arange(n // 2 + 1), indexing='ij'))
        inside = (abs(M) < n / 2).all(axis=0)
        self.G = np.einsum('ic,ixyz->cxyz', recip, M) * inside
        g2 = (self.G**2).sum(axis=0)
        safe = np.where(g2 > 0, g2, 1.0)
        self.coulomb = np.where(g2 > 0, 4 * np.pi / safe, 0.0)
        self.truncated = self.coulomb * (1 - np.cos(np.sqrt(g2) * r_cut))
        self.truncated[0, 0, 0] = 2 * np.pi * r_cut**2
        half = np.where((M[2] == 0), 1.0, 2.0)

        def madelung(eta):
            recip_sum = (half * self.coulomb * np.exp(-g2 / (4 * eta**2))).sum()
            return (2 * eta / np.sqrt(np.pi) + np.pi / (volume * eta**2)
                    - recip_sum / volume)
        self.xi = madelung(0.5)
        assert abs(self.xi - madelung(0.45)) < 1e-5
        self.ewald = self.coulomb.copy()
        self.ewald[0, 0, 0] = volume * self.xi
        self.v_host, self.v_h = np.zeros(n**3), np.zeros(n**3)
        for sym, tau in zip(symbols, frac):
            pp = cell._pseudo[sym]
            z, r, c = sum(pp[0]), pp[1], list(pp[3]) + [0.0, 0.0]
            assert pp[2] <= 2
            x2 = g2 * r * r
            vg = np.exp(-x2 / 2) * (-z * self.coulomb + (2 * np.pi)**1.5
                                    * r**3 * (c[0] + c[1] * (3 - x2)))
            vg[0, 0, 0] += 2 * np.pi * z * r * r
            phase = np.exp(-2j * np.pi * np.einsum('i,ixyz->xyz', tau, M))
            v = irfftn(vg * phase * inside, s=(n,) * 3).ravel() / self.w
            if sym == 'H':
                self.v_h += v
            else:
                self.v_host += v
        t = np.arange(n) / n
        pts = np.stack(np.meshgrid(t, t, t, indexing='ij')).reshape(3, -1).T
        self.dist_h = np.linalg.norm((pts - 0.5) @ lattice, axis=1)
        ao = np.asarray(numint.eval_ao(cell, pts @ lattice)).real
        self.chi = np.ascontiguousarray((ao @ X).T)

    def convolve(self, kernel, rho):
        r = rho.reshape((self.n,) * 3)
        return irfftn(kernel * rfftn(r), s=r.shape).ravel()

    def xc(self, dens, code):
        """XC energy and potential; gradients are taken spectrally."""
        shape = (self.n,) * 3
        rows = []
        for d in dens:
            dg = rfftn(d.reshape(shape))
            grad = [irfftn(1j * g * dg, s=shape).ravel() for g in self.G]
            rows.append(np.array([d] + grad))
        if len(dens) == 1:
            exc, vxc = libxc.eval_xc(code, rows[0], 0, deriv=1)[:2]
            v_loc, flux = [vxc[0]], [2 * vxc[1] * rows[0][1:]]
        else:
            exc, vxc = libxc.eval_xc(code, np.array(rows), 1, deriv=1)[:2]
            v_loc, vs = vxc[0].T, vxc[1]
            up, dn = rows[0][1:], rows[1][1:]
            flux = [2 * vs[:, 0] * up + vs[:, 1] * dn,
                    2 * vs[:, 2] * dn + vs[:, 1] * up]
        pots = []
        for v, fl in zip(v_loc, flux):
            div = sum(1j * g * rfftn(q.reshape(shape))
                      for g, q in zip(self.G, fl))
            pots.append(v - irfftn(div, s=shape).ravel())
        return self.w * (sum(dens) @ exc), pots

    def exchange(self, phi, f, kernel):
        """Exact exchange operator applied to every orbital in phi.
        Single precision is enough here (errors of order 1e-6 hartree)."""
        n, ax = self.n, (1, 2, 3)
        p = phi.astype(np.float32)
        f, k = f.astype(np.float32), kernel.astype(np.float32)
        out, nocc = np.zeros_like(p), int((f > 0).sum())
        fp = f[:, None] * p
        for j in range(nocc):
            pair = (p[j] * p[j:]).reshape(-1, n, n, n)
            pot = irfftn(k * rfftn(pair, axes=ax), s=(n,) * 3, axes=ax)
            pot = pot.reshape(len(pair), -1)
            out[j:] -= fp[j] * pot
            if j + 1 < nocc:
                out[j] -= np.einsum('tr,tr->r', fp[j + 1:nocc],
                                    pot[1:nocc - j])
        return out.astype(float)


def densities(grid, C, occ):
    g = 2 / len(occ)
    phi = [c.T @ grid.chi for c in C]
    return g, phi, [g * (f @ (p * p)) for f, p in zip(occ, phi)]


def evaluate(grid, C, occ, proton, alpha, kernel=None):
    """Energy and Fock matrices; exchange is exact on all columns of C."""
    kernel = grid.truncated if kernel is None else kernel
    g, phi, dens = densities(grid, C, occ)
    rho = sum(dens)
    v_h = grid.convolve(grid.coulomb, rho)
    v_ion = grid.v_host + proton * grid.v_h
    e_xc, v_xc = grid.xc(dens, f'{1 - alpha}*PBE,PBE')
    energy = grid.w * (rho @ (v_ion + v_h / 2)) + e_xc
    focks = []
    for c, f, p, v in zip(C, occ, phi, v_xc):
        F = core + grid.w * (grid.chi * (v_ion + v_h + v)) @ grid.chi.T
        energy += g * (f @ np.einsum('at,ab,bt->t', c, core, c, optimize=True))
        if alpha:
            KC = grid.w * grid.chi @ grid.exchange(p, f, kernel).T
            M = c.T @ KC
            energy += alpha * g / 2 * (f @ np.diag(M))
            F = F + alpha * KC @ np.linalg.solve((M + M.T) / 2, KC.T)
        focks.append((F + F.T) / 2)
    return energy, focks


def solve(grid, C, occ, proton, alpha):
    """Self-consistent solution with commutator-based extrapolation."""
    old_f, old_e = [], []
    for _ in range(45):
        energy, F = evaluate(grid, C, occ, proton, alpha)
        P = [(c * f) @ c.T for c, f in zip(C, occ)]
        err = np.concatenate([(a @ p - p @ a).ravel() for a, p in zip(F, P)])
        if np.linalg.norm(err) < 4e-4:
            eps = [np.linalg.eigvalsh(a) for a in F]
            return dict(E=energy, eps=eps, C=C, occ=occ, proton=proton,
                        alpha=alpha)
        old_f, old_e = (old_f + [np.array(F)])[-8:], (old_e + [err])[-8:]
        k = len(old_e)
        B = np.zeros((k + 1, k + 1))
        e = np.array(old_e)
        B[:k, :k] = e @ e.T
        B[:k, :k] /= B[k - 1, k - 1]
        B[k, :k] = B[:k, k] = 1
        mix = np.linalg.lstsq(B, np.eye(k + 1)[k], rcond=1e-14)[0][:k]
        F = np.einsum('k,ksab->sab', mix, np.array(old_f))
        C = [eigh(a)[1][:, :len(f)] for a, f in zip(F, occ)]
    raise AssertionError('self-consistency not reached')


def exchange_gap(grid, st):
    """D for a converged state."""
    g, phi, dens = densities(grid, st['C'], st['occ'])
    exact = sum(g / 2 * grid.w * (f @ np.einsum(
        'tr,tr->t', p, grid.exchange(p, f, grid.truncated)))
        for f, p in zip(st['occ'], phi))
    return exact - grid.xc(dens, 'PBE,')[0]


def probe(grid, st, kernel=None):
    """Energy and eigenvalues for fixed orbitals, other mesh or kernel."""
    energy, F = evaluate(grid, st['C'], st['occ'], st['proton'],
                         st['alpha'], kernel)
    return dict(E=energy, eps=[np.linalg.eigvalsh(a) for a in F])


def read_levels(r, a):
    """(0/-) level, valence edge, conduction edge in eV."""
    host = r['host', a]['eps'][0]
    return HA * np.array([r['H-', a]['E'] - r['H0', a]['E'],
                          host[15], host[16]])


grid = Grid(32)
starts = cell.aoslice_by_atom()[:, 2]
guess_ao = [starts[i] + k for i in range(2, 6) for k in (0, 2, 3, 4)]
to_basis = X.T @ overlap
h_orbital = to_basis[:, [starts[6]]]
guess = np.linalg.qr(np.hstack([to_basis[:, guess_ao], h_orbital]))[0]
full = np.ones(17)
empty_top = np.append(np.ones(16), 0.0)
res = {}
res['host', 0] = solve(grid, [guess], [empty_top], 0, 0)
seed = np.linalg.qr(np.hstack([res['host', 0]['C'][0][:, :16], h_orbital]))[0]
res['H0', 0] = solve(grid, [seed, seed], [full, empty_top], 1, 0)
res['H-', 0] = solve(grid, [res['H0', 0]['C'][0]], [full], 1, 0)
for name in ('host', 'H0', 'H-'):
    s = res[name, 0]
    res[name, ALPHA] = solve(grid, s['C'], s['occ'], s['proton'], ALPHA)

pbe, pbe0 = read_levels(res, 0), read_levels(res, ALPHA)
shift = pbe0 - pbe
gap_opening = shift[2] - shift[1]

# Energy change between functionals against the integral of D over a.
D = {key: exchange_gap(grid, s) for key, s in res.items()}
worst = 0.0
for name in ('host', 'H0', 'H-'):
    direct = res[name, ALPHA]['E'] - res[name, 0]['E']
    integral = ALPHA * (D[name, 0] + D[name, ALPHA]) / 2
    worst = max(worst, HA * abs(direct - integral))
assert worst < 0.03
first_order = HA * ALPHA * (D['H-', 0] - D['H0', 0])

# A dilute band electron costs the eigenvalue: finite filling of the band.
filling = 0.1
doped_occ = np.append(np.ones(16), filling / 2)
doped = solve(grid, res['host', ALPHA]['C'], [doped_occ], 0, ALPHA)
chord = HA * (doped['E'] - res['host', ALPHA]['E']) / filling
mean_eps = HA * (doped['eps'][0][16] + res['host', ALPHA]['eps'][0][16]) / 2
assert abs(chord - mean_eps) < 0.03

# Localised level: eigenvalue shifts at empty and full occupation.
ends = {a: HA * np.array([res['H0', a]['eps'][1][16],
                          res['H-', a]['eps'][0][16]]) for a in (0, ALPHA)}
end_shift = ends[ALPHA] - ends[0]
assert end_shift[0] > 0 > end_shift[1]
assert abs(shift[0]) < 0.25 * (end_shift[0] - end_shift[1])
assert shift[1] < 0 < shift[2]
assert abs(shift[0]) < 0.25 * gap_opening

radius = 1.8 / BOHR


def share(st):
    orb = st['C'][0][:, 16] @ grid.chi
    return grid.w * (orb[grid.dist_h < radius]**2).sum()


share_h, share_h0 = share(res['H-', 0]), share(res['H-', ALPHA])
share_cb = share(res['host', 0])
assert min(share_h, share_h0) > share_cb + 0.1

rho_change = (densities(grid, res['host', ALPHA]['C'], [empty_top])[2][0]
              - densities(grid, res['host', 0]['C'], [empty_top])[2][0])
dv = HA * grid.convolve(grid.coulomb, rho_change)
dv_rms, dv_void = np.sqrt((dv**2).mean()), dv[np.argmin(grid.dist_h)]
assert dv_rms < 0.25 * gap_opening

# Numerical sensitivity: mesh, and long-range treatment of exact exchange.
coarse = Grid(24)
rc = {key: probe(coarse, s) for key, s in res.items()}
shift_coarse = read_levels(rc, ALPHA) - read_levels(rc, 0)
re = {key: probe(grid, s, grid.ewald) for key, s in res.items() if key[1]}
shift_ewald = read_levels(re, ALPHA) - pbe
assert np.abs(shift_coarse - shift).max() < 0.15
assert abs(shift_ewald[0]) < 0.25 * (shift_ewald[2] - shift_ewald[1])

# Rough sizes of omitted effects, common to both functionals.
eps_inf, eps_static, void_radius = 2.1, 3.9, 3.0
image = HA * grid.xi / (2 * eps_inf)
offset = -HA * 2 * np.pi / (3 * volume) * 3.0  # <r^2> = 3 for free H 1s
relax = HA * (1 / eps_inf - 1 / eps_static) / (2 * void_radius / BOHR)

print(f'cubic lattice constant {A_CUBIC:.2f} angstrom')
print(f'Si-O bond {A_CUBIC * np.sqrt(3) / 8:.3f} angstrom')
print(f'H-H image distance {A_CUBIC / np.sqrt(2):.2f} angstrom')
print(f'cell volume {volume * BOHR**3:.1f} angstrom^3')
print(f'basis functions kept {X.shape[1]} of {X.shape[0]}')
print(f'exact-exchange fraction {ALPHA:.2f}')
print('Average-potential scale, uncorrected cell values (eV):')
for i, label in enumerate(('(0/-) level', 'valence edge', 'conduction edge')):
    print(f'{label}: PBE {pbe[i]:.3f}, PBE0 {pbe0[i]:.3f}, '
          f'shift {shift[i]:+.3f} eV')
print(f'band gap: PBE {pbe[2] - pbe[1]:.3f}, PBE0 {pbe0[2] - pbe0[1]:.3f}, '
      f'opening {gap_opening:.3f} eV')
print(f'level above own valence edge, uncorrected: PBE {pbe[0] - pbe[1]:.3f}, '
      f'PBE0 {pbe0[0] - pbe0[1]:.3f} eV')
print(f'level below own conduction edge, uncorrected: PBE '
      f'{pbe[2] - pbe[0]:.3f}, PBE0 {pbe0[2] - pbe0[0]:.3f} eV')
print('Hydrogen eigenvalue at the ends of filling (eV):')
for i, label in enumerate(('empty (f=0)', 'filled (f=1)')):
    print(f'{label}: PBE {ends[0][i]:.3f}, PBE0 {ends[ALPHA][i]:.3f}, '
          f'shift {end_shift[i]:+.3f} eV')
print(f'mean of the two end shifts {end_shift.mean():+.3f} eV')
print(f'mean of end eigenvalues: PBE {ends[0].mean():.3f}, '
      f'PBE0 {ends[ALPHA].mean():.3f} eV')
print('D = exact minus PBE exchange energy (eV):')
for name in ('host', 'H0', 'H-'):
    print(f'{name}: at PBE orbitals {HA * D[name, 0]:.3f}, '
          f'at PBE0 orbitals {HA * D[name, ALPHA]:.3f} eV')
print(f'first-order level shift {first_order:+.3f} eV')
print(f'largest error of integrated D test {worst:.4f} eV')
print(f'band filling test, {filling:.1f} electron per cell, PBE0: '
      f'energy per electron {chord:.3f}, mean eigenvalue {mean_eps:.3f} eV')
print(f'orbital share within {radius * BOHR:.1f} angstrom of H site: '
      f'H- PBE {share_h:.2f}, H- PBE0 {share_h0:.2f}, '
      f'host conduction edge {share_cb:.2f}')
print(f'host potential change PBE to PBE0: rms {dv_rms:.3f}, '
      f'at void centre {dv_void:+.3f} eV')
print('Shifts of level, valence edge, conduction edge (eV):')
for label, v in (('mesh 32', shift), ('mesh 24, fixed orbitals', shift_coarse),
                 ('Ewald exchange, fixed orbitals', shift_ewald)):
    print(f'{label}: {v[0]:+.3f}, {v[1]:+.3f}, {v[2]:+.3f} eV')
print(f'rough silica constants: optical {eps_inf}, static {eps_static}; '
      f'void radius {void_radius:.1f} angstrom')
print(f'image correction to level {image:+.2f} eV')
print(f'potential-offset correction to level {offset:+.2f} eV')
print(f'level above valence edge with both corrections: PBE '
      f'{pbe[0] - pbe[1] + image + offset:.2f}, PBE0 '
      f'{pbe0[0] - pbe0[1] + image + offset:.2f} eV')
print(f'omitted lattice relaxation, rough size {relax:.2f} eV')
print('tests ok')
```

Printed output:

```
cubic lattice constant 7.40 angstrom
Si-O bond 1.602 angstrom
H-H image distance 5.23 angstrom
cell volume 101.3 angstrom^3
basis functions kept 83 of 83
exact-exchange fraction 0.25
Average-potential scale, uncorrected cell values (eV):
(0/-) level: PBE 2.780, PBE0 2.881, shift +0.101 eV
valence edge: PBE 1.100, PBE0 -0.777, shift -1.876 eV
conduction edge: PBE 5.585, PBE0 6.504, shift +0.918 eV
band gap: PBE 4.486, PBE0 7.281, opening 2.795 eV
level above own valence edge, uncorrected: PBE 1.681, PBE0 3.657 eV
level below own conduction edge, uncorrected: PBE 2.805, PBE0 3.623 eV
Hydrogen eigenvalue at the ends of filling (eV):
empty (f=0): PBE 4.624, PBE0 5.514, shift +0.890 eV
filled (f=1): PBE 2.491, PBE0 1.466, shift -1.025 eV
mean of the two end shifts -0.068 eV
mean of end eigenvalues: PBE 3.558, PBE0 3.490 eV
D = exact minus PBE exchange energy (eV):
host: at PBE orbitals 4.041, at PBE0 orbitals 3.475 eV
H0: at PBE orbitals 4.025, at PBE0 orbitals 3.420 eV
H-: at PBE orbitals 4.455, at PBE0 orbitals 3.794 eV
first-order level shift +0.108 eV
largest error of integrated D test 0.0021 eV
band filling test, 0.1 electron per cell, PBE0: energy per electron 6.344, mean eigenvalue 6.358 eV
orbital share within 1.8 angstrom of H site: H- PBE 0.79, H- PBE0 0.80, host conduction edge 0.30
host potential change PBE to PBE0: rms 0.049, at void centre -0.014 eV
Shifts of level, valence edge, conduction edge (eV):
mesh 32: +0.101, -1.876, +0.918 eV
mesh 24, fixed orbitals: +0.228, -1.856, +1.053 eV
Ewald exchange, fixed orbitals: -0.028, -1.924, +0.960 eV
rough silica constants: optical 2.1, static 3.9; void radius 3.0 angstrom
image correction to level +2.12 eV
potential-offset correction to level -0.25 eV
level above valence edge with both corrections: PBE 3.55, PBE0 5.53 eV
omitted lattice relaxation, rough size 0.53 eV
tests ok
```
